# Onsager's zero-field escape probability for a diffusing carrier

## A number to explain

An electron in silicon dioxide at 300 K sits 8 nm from a fixed hole. Its Coulomb energy is \(-0.046\) eV, less than twice the thermal energy of 0.0259 eV. One might expect it to leave easily. If it moves by diffusion and is captured on reaching the hole, its chance of escape is 0.17. From 3 nm the chance is 0.009. As long as the motion is purely diffusive, doubling the mobility changes neither number.

These values follow from

\[
\varphi(r_0)=e^{-r_c/r_0},\qquad r_c=\frac{e^2}{4\pi\varepsilon_0\varepsilon_r k_BT}.
\]

Here \(r_0\) is the initial separation, \(\varepsilon_r\) the relative permittivity and \(T\) the temperature. The capture radius \(r_c\), also called the Onsager radius, is the separation at which the Coulomb energy has magnitude \(k_BT\).

## The model

The charge \(+e\) is fixed at the origin of a uniform, isotropic medium. The electron has potential energy

\[
U(r)=-\frac{e^2}{4\pi\varepsilon_0\varepsilon_r r}=-k_BT\,\frac{r_c}{r}.
\]

There is no other charge, no applied field and no electrode. The electron loses memory of its velocity over distances short compared with those on which \(U\) changes by \(k_BT\), so its motion is drift plus diffusion. It is captured at first contact with a small sphere of radius \(a\), which is finally shrunk to zero. Escape means that capture never happens, however long one waits.

Let \(n(\mathbf r,t)\) be the probability density of the electron and \(\mu>0\) its mobility. A force \(\mathbf F=-\nabla U\) produces the drift velocity \((\mu/e)\mathbf F\). The probability current is therefore

\[
\mathbf J=-D\nabla n-\frac{\mu}{e}\,n\nabla U .
\]

In thermal equilibrium \(n\propto e^{-U/k_BT}\), so \(\nabla n=-n\nabla U/k_BT\), and the current must vanish:

\[
0=\left(\frac{D}{k_BT}-\frac{\mu}{e}\right)n\nabla U
\quad\Longrightarrow\quad D=\frac{\mu k_BT}{e}.
\]

Conservation of probability, \(\partial n/\partial t=-\nabla\cdot\mathbf J\), then gives the diffusion equation in a potential:

\[
\frac{\partial n}{\partial t}=D\,\nabla\cdot\left(\nabla n+\frac{n\nabla U}{k_BT}\right).
\]

## An equation for the starting point

This equation follows the electron's later position. The escape probability is a function of its first position, and it obeys a different equation.

Start the electron at \(\mathbf r\) and let \(\boldsymbol\Delta\) be its displacement after a short time \(\delta\). Multiply the conservation law by \(\Delta_i\) and integrate by parts. The mean displacement grows at the rate \(\int J_i\,d^3r\). The diffusive part of this integral is zero, because it is the integral of a derivative. The drift part gives

\[
\langle\Delta_i\rangle=-\frac{D}{k_BT}\frac{\partial U}{\partial x_i}\,\delta .
\]

In the same way \(\langle\Delta_i\Delta_j\rangle\) grows at the rate \(\int(\Delta_iJ_j+\Delta_jJ_i)\,d^3r\). The diffusive current contributes \(D\delta_{ij}\) from each term, after one more integration by parts. The drift contributes only at higher order in \(\delta\). Hence

\[
\langle\Delta_i\Delta_j\rangle=2D\,\delta_{ij}\,\delta .
\]

Away from the sink, the chance of being captured during \(\delta\) is negligible. The escape probability before the displacement must equal its average afterwards:

\[
\varphi(\mathbf r)=\langle\varphi(\mathbf r+\boldsymbol\Delta)\rangle
=\varphi+\sum_i\langle\Delta_i\rangle\partial_i\varphi
+\frac12\sum_{ij}\langle\Delta_i\Delta_j\rangle\partial_i\partial_j\varphi+\dots
\]

Insert the two averages, cancel \(\varphi\), divide by \(D\delta\) and let \(\delta\to0\):

\[
\nabla^2\varphi-\frac{\nabla U}{k_BT}\cdot\nabla\varphi=0 .
\]

The uniform diffusion coefficient has cancelled. Mobility sets how quickly the electron's fate is decided, but not the odds.

## Solution between two spheres

Because \(U\) is spherical, so is \(\varphi\). From \(U/k_BT=-r_c/r\) we have \((U/k_BT)'=+r_c/r^2\), and so

\[
\varphi''+\left(\frac2r-\frac{r_c}{r^2}\right)\varphi'=0 .
\]

The integral of the bracket is \(2\ln r+r_c/r\). Multiplying the equation by the exponential of this integral makes it a total derivative:

\[
\frac{d}{dr}\left(r^2e^{r_c/r}\varphi'\right)=0
\quad\Longrightarrow\quad
\varphi'=C\,\frac{e^{-r_c/r}}{r^2}.
\]

Since

\[
\frac{d}{dr}e^{-r_c/r}=\frac{r_c}{r^2}\,e^{-r_c/r},
\]

a second integration gives, with \(B=C/r_c\),

\[
\varphi=A+B\,e^{-r_c/r}.
\]

Now place an outer sphere at \(R>r_0\) and count the electron as escaped when it reaches \(R\) before \(a\). An electron starting on the sink is captured, and one starting on the outer sphere has escaped:

\[
A+Be^{-r_c/a}=0,\qquad A+Be^{-r_c/R}=1 .
\]

Subtracting the first condition from the second gives \(B\), and the first then gives \(A=-Be^{-r_c/a}\). Therefore

\[
\varphi(r_0)=\frac{e^{-r_c/r_0}-e^{-r_c/a}}{e^{-r_c/R}-e^{-r_c/a}} .
\]

Let \(R\to\infty\), so that \(e^{-r_c/R}\to1\), and then \(a\to0\), so that \(e^{-r_c/a}\to0\). What remains is

\[
\varphi(r_0)=e^{-r_c/r_0}.
\]

The finite-radius formula also describes trajectories built step by step from drift and random displacements. Take \(r_0=r_c/1.5\), \(a=r_c/6\) and \(R=10r_c\). A simulation of 40,000 such trajectories gives an escape fraction of 0.247, with a statistical standard error of 0.002. The formula gives 0.2445.

## What the capture radius means

At \(r_0=r_c\) the escape probability is \(e^{-1}=0.37\), so \(r_c\) is not the separation with even odds. That separation is \(r_c/\ln2=1.44\,r_c\). Nor is \(r_c\) a surface of no return, since more than a third of the electrons starting there escape.

Its meaning appears at large distance. For \(r_0\gg r_c\), expansion of the exponential gives the capture probability

\[
1-\varphi(r_0)\simeq\frac{r_c}{r_0}.
\]

Compare a neutral trap. Keep \(a\) fixed, set \(R=\infty\), and let \(r_c\to0\) in the finite-radius formula. Expanding each exponential to first order in \(r_c\) gives

\[
\varphi\to\frac{r_c(1/a-1/r_0)}{r_c/a}=1-\frac a{r_0}.
\]

A neutral absorbing sphere of radius \(a\) thus captures with probability \(a/r_0\). Seen from far away, the charged centre acts like a neutral sphere of radius \(r_c\), however small its own core is.

The two cases respond differently to a shrinking core. A neutral point is never found by the diffusing electron, because \(a/r_0\to0\). The attractive centre keeps a finite capture probability. Its core size enters through \(e^{-r_c/a}\), which is the chance of escape from the core's own surface in the point-sink problem. When \(a\ll r_c\), an electron that has come so close is almost certainly lost, unless capture on contact is itself very improbable.

## The example in numbers

For SiO₂ take \(\varepsilon_r=3.9\), an electron mobility of 20 cm²/Vs, an effective mass of 0.5 electron masses and \(T=300\) K. The mobility and mass are rough typical values. The separation \(r_0=8\) nm is chosen. The definition of \(r_c\) gives 14.3 nm, and

\[
\frac{r_c}{r_0}=\frac{14.28}{8.0}=1.785,\qquad
\varphi=e^{-1.785}=0.168 .
\]

The same formula gives:

| Initial separation (nm) | Escape probability |
|---|---|
| 3 | 0.009 |
| 5 | 0.057 |
| 8 | 0.168 |
| 14.3 | 0.368 |
| 30 | 0.621 |

The sensitivity to separation follows from \(\ln\varphi=-r_c/r_0\):

\[
\frac{d\ln\varphi}{d\ln r_0}=\frac{r_c}{r_0}.
\]

At 8 nm, a small relative error in \(r_0\) therefore produces a relative error in \(\varphi\) about 1.8 times as large. If ionization creates a spread of separations, \(\varphi\) itself must be averaged over them. Inserting the mean separation is not equivalent, because \(\varphi\) is not linear in \(r_0\).

Heating weakens the attraction relative to \(k_BT\). With \(\varepsilon_r\) and \(r_0\) held fixed, going to 400 K reduces \(r_c\) to 10.7 nm and raises \(\varphi\) to 0.26.

## How long one must wait

Let \(S(r,t)\) be the probability that an electron started at \(r\) is still free at time \(t\). The averaging argument now reads \(S(\mathbf r,t+\delta)=\langle S(\mathbf r+\boldsymbol\Delta,t)\rangle\), which gives

\[
\frac{\partial S}{\partial t}=D\,\mathcal L S,\qquad
\mathcal L=\nabla^2-\frac{r_c}{r^2}\frac{\partial}{\partial r},\qquad S(r,0)=1 .
\]

Define the Laplace transform \(\hat S=\int_0^\infty e^{-st}S\,dt\). The transformed equation is \(s\hat S-1=D\mathcal L\hat S\). Put \(w=1-s\hat S\). Because \(\mathcal L\) acting on a constant is zero, \(\mathcal L\hat S=-\mathcal Lw/s\), and therefore

\[
\mathcal Lw=\kappa^2w,\qquad \kappa=\sqrt{s/D}.
\]

At the sink \(S=0\), so \(w=1\). At infinity \(w\to0\). Long times correspond to \(\kappa r_c\ll1\), and then two regions overlap.

For \(r\ll1/\kappa\) the right-hand side is negligible, and the solution equal to 1 at the point sink is

\[
w=1-Be^{-r_c/r}\simeq 1-B+\frac{Br_c}{r}\qquad(r\gg r_c).
\]

For \(r\gg r_c\) the Coulomb drift is negligible at leading order. The equation becomes \((rw)''=\kappa^2rw\), with the decaying solution

\[
w=A\,\frac{e^{-\kappa r}}r\simeq\frac Ar-A\kappa\qquad(r\ll1/\kappa).
\]

Equating the terms in \(1/r\) gives \(A=Br_c\). Equating the constants gives \(1-B=-Br_c\kappa\), hence \(B=1/(1-r_c\kappa)\simeq1+r_c\kappa\). Near the centre, \(s\hat S=1-w=Be^{-r_c/r}\), so that

\[
\hat S\simeq e^{-r_c/r_0}\left(\frac1s+\frac{r_c}{\sqrt{D\,s}}\right).
\]

The inverse transform of \(1/s\) is 1, and that of \(s^{-1/2}\) is \(1/\sqrt{\pi t}\). Thus

\[
S(r_0,t)\simeq e^{-r_c/r_0}\left[1+\frac{r_c}{\sqrt{\pi Dt}}\right],
\qquad \sqrt{Dt}\gg r_c,r_0 .
\]

The excess consists of electrons that are still free but will later return and be captured. It decays slowly, as \(t^{-1/2}\).

In the example, \(D=\mu k_BT/e=0.517\) cm²/s and \(r_c^2/D=3.9\) ps. After 100 such units, or 0.39 ns, the bracket is \(1+1/\sqrt{100\pi}=1.056\), and \(S=0.177\). Integrating the equation for \(S\) numerically on a radial grid gives the same three digits. After 39 ps the long-time law gives 0.198, as does the integration.

## How small a field counts as zero

Apply a uniform field of strength \(E\) whose force on the electron points along \(+z\), and define \(f=eE/k_BT\). The force adds \(f\,\partial\varphi/\partial z\) to the equation for \(\varphi\). The capture probability \(w=1-\varphi\) obeys

\[
\mathcal Lw+f\frac{\partial w}{\partial z}=0 .
\]

Far from the centre, drop the Coulomb drift and write \(w=e^{-fz/2}g\). Then

\[
\nabla^2w=e^{-fz/2}\left(\nabla^2g-f\,\partial_zg+\tfrac14f^2g\right),\qquad
f\,\partial_zw=e^{-fz/2}\left(f\,\partial_zg-\tfrac12f^2g\right).
\]

The first derivatives cancel in the sum, leaving \(\nabla^2g=(f/2)^2g\). This is the previous outer problem with \(\kappa\) replaced by \(f/2\), so

\[
w=\frac Ar\,e^{-f(r+z)/2}\simeq\frac Ar-\frac{Af}{2}(1+\cos\theta)\qquad(fr\ll1).
\]

Average over the direction of the starting point. The term in \(\cos\theta\) vanishes. Near the centre, the field can affect the average only by acting on the angle-dependent part of \(w\), which is itself proportional to \(f\), so that effect is of second order. The averaged inner solution is again \(1-Be^{-r_c/r}\). Matching gives \(A=Br_c\) and \(1-B=-Br_cf/2\), and to first order

\[
\bar\varphi(r_0,E)\simeq e^{-r_c/r_0}\left(1+\frac{eEr_c}{2k_BT}\right),
\qquad fr_c,\ fr_0\ll1 .
\]

The correction reaches 10% of the zero-field value when

\[
E=\frac{0.2\,k_BT}{e\,r_c}=\frac{0.2\times0.02585\ \text{V}}{14.28\ \text{nm}}
=3.6\times10^{-4}\ \text{V/nm}=3.6\ \text{kV/cm}.
\]

The full equation can be solved numerically by expanding \(\varphi\) in Legendre polynomials of \(\cos\theta\) and using finite differences in \(\ln r\). The direction-averaged results for the example are:

| Field (MV/cm) | Numerical | First order |
|---|---|---|
| 0.001 | 0.172 | 0.172 |
| 0.01 | 0.213 | 0.214 |
| 0.1 | 0.536 | 0.631 |

At 0.1 MV/cm the first-order formula is 18% above the numerical value, and escape is 3.2 times as likely as at zero field.

## Where diffusion itself becomes doubtful

Close to the hole the Coulomb force is too strong for a constant mobility. The drift speed is \(Dr_c/r^2\), and it equals the thermal speed \(\sqrt{3k_BT/m}\) at \(r=2.1\) nm, where \(m\) is the effective mass. Suppose that every electron reaching this radius is captured. The finite-sink formula then gives 0.167 instead of 0.168. On that supposition, the failure of the mobility law inside 2.1 nm hardly matters. The conclusion depends on the radius chosen, however. The drift speed is already 30% of the thermal speed at 3.9 nm, and a sink of that radius would give 0.147.

Inertia must also be considered farther out. The mobility implies a velocity relaxation time \(\tau=\mu m/e=5.7\) fs and a mean free path \(\tau\sqrt{3k_BT/m}=0.94\) nm. At \(r_0\), the local slope of \(U\) corresponds to a change of \(k_BT\) over

\[
\frac{k_BT}{|dU/dr|}=\frac{r_0^2}{r_c}=4.5\ \text{nm}.
\]

The ratio of the two lengths is 0.21, which is not very small. To size the effect, 5000 trajectories were computed with Newton's law, friction and thermal noise. An electron counted as captured when it came within 1 nm or when its total energy fell below \(-8k_BT\). It counted as escaped at 42.8 nm. The escape fraction was \(0.252\pm0.006\) (one standard error). Pure diffusion to the same outer radius with a point sink gives 0.234. The difference is 8% of the diffusion value and three standard errors. Two standard errors either way allow a shift from about 3% to 13%, and the finite time step adds its own error. That range is statistical only. The shift also depends on the time-step rule and on the outer radius: with a fixed step and the outer sphere at 20 nm it is not resolved (\(0.343\pm0.005\) against 0.343 for diffusion). The runs suggest that inertia raises the escape probability by a few per cent, but they do not establish by how much.

Quantum mechanics sets a further limit. The thermal length \(\hbar/\sqrt{mk_BT}\) is 2.4 nm, or 0.3 of the initial separation. The energy \(\hbar/\tau\) is 0.116 eV, about 4.5 times \(k_BT\), so collisions follow one another too quickly for sharply defined classical energies between them. The calculation leaves this effect unsized. Since inertia alone may shift the result by several per cent, even the second digit of \(\varphi\) describes the model and not the oxide.

## The model beside a real memory oxide

The closest real case is a thick SiO₂ layer at very low field after ionization sparse enough to leave isolated pairs, where holes move far more slowly than electrons. Dense ionization tracks, in which neighbouring pairs recombine with one another, lie outside the model. A charge-trap memory cell departs from it in two ways. First, its oxides are typically several nanometres thick, less than \(r_c\), so an electrode or the charge-trapping layer is reached before the Coulomb attraction has faded. As a crude stand-in, an absorbing outer sphere multiplies \(\varphi\) by \(e^{r_c/R}\). This gives 0.19 for \(R=100\) nm and 0.34 for \(R=20\) nm, twice the value for an infinite medium. Both radii exceed the thickness of a cell oxide. For \(R=10\) nm the value is already 0.70, and in a thinner film the 8 nm starting point may lie beyond the interface. Flat electrodes at distance \(R\) on both sides lie outside this sphere except where they touch it, so without image charges they raise \(\varphi\) by less. Image charges are left out. Second, programming fields are of order several MV/cm, far above the few kV/cm at which the zero-field result is already off by 10%. In this model a field of 0.1 MV/cm has raised escape from 0.17 to 0.54. The value 0.17 should therefore not be used for a cell during programming. It is the low-field limit for an isolated pair, and it shows how strongly capture depends on permittivity, temperature and initial separation.
